# Thermal runaway of a heat-darkening film on a half-space

A laser heats a thin film on a thick substrate. The film absorbs more as it warms, so the absorbed flux feeds on itself. This guide derives how that flux diverges. Pause at each **Predict** and answer before reading on.

## The premises

Let $z\ge 0$ be depth into the substrate, $\theta(z,t)$ the temperature rise above a uniform starting temperature, and $\Delta T(t)=\theta(0,t)$ the surface rise.

1. Heat flows along $z$ alone, in a half-space with constant conductivity $k$ and constant volumetric heat capacity $\rho c$. The effusivity is $b=\sqrt{k\rho c}$.
2. All absorption takes place in a surface film with no heat capacity and no thermal resistance. The surface loses no heat to the outside.
3. A constant intensity $I$ starts at $t=0$. The absorbed fraction is $A=A_0e^{\Delta T/T_s}$, so the flux entering the substrate is
$$q(t)=A_0I\,e^{\Delta T(t)/T_s}.$$
4. If the flux diverges at a time $t^*$, it does so as a power of the remaining time $\tau=t^*-t$: the product $q\,\tau^p$ tends to a constant $K>0$ for some $p>0$.

Premise 4 leaves both $p$ and $K$ open. The derivation must find them.

An absorbed fraction cannot exceed one. The exponential law can therefore describe the film only while $A\le 1$, and $t^*$ is the divergence time of the law continued beyond that point. By causality, this continuation leaves the earlier solution unchanged.

## Step 1: from flux to surface temperature

**Predict:** if a constant flux enters a half-space, does the surface temperature rise as $t$ or as $\sqrt t$?

To find out, take the Laplace transform in time, with variable $s$. To keep the transform defined, set $q$ to zero after some time $t_1<t^*$. This does not affect temperatures before $t_1$, and $t_1$ may be as close to $t^*$ as desired. The heat equation $\rho c\,\partial_t\theta=k\,\partial_z^2\theta$ with zero initial rise becomes
$$s\rho c\,\hat\theta=k\,\frac{d^2\hat\theta}{dz^2}.$$

The solution that stays bounded at depth is
$$\hat\theta(z,s)=\hat\theta(0,s)\,e^{-z\sqrt{s\rho c/k}}.$$

The flux into the surface is $-k\,\partial_z\theta$ at $z=0$, which gives
$$\hat q=k\sqrt{\frac{s\rho c}{k}}\;\hat\theta(0,s)=b\sqrt s\,\hat\theta(0,s).$$

Hence $\hat\theta(0,s)=\hat q/(b\sqrt s)$. Since $1/\sqrt s$ is the transform of $1/\sqrt{\pi t}$, the convolution theorem yields
$$\boxed{\Delta T(t)=\frac{1}{b\sqrt\pi}\int_0^t\frac{q(t')}{\sqrt{t-t'}}\,dt'}$$

For constant $q$ the integral is $2q\sqrt t$, so the answer to the question is $\sqrt t$. Together with premise 3, the boxed relation is a closed equation for $\Delta T$.

## Step 2: runaway happens in finite time

**Predict:** which combination of $b$, $T_s$ and $A_0I$ is a time?

Define
$$t_0=\left(\frac{bT_s}{A_0I}\right)^2,\qquad x=\frac{t}{t_0},\qquad u=\frac{\Delta T}{T_s}.$$

The closed equation then has no parameters:
$$u(x)=\frac1{\sqrt\pi}\int_0^x\frac{e^{u(y)}}{\sqrt{x-y}}\,dy.$$

Suppose a finite solution exists up to $x=X$. Let $E(x)=\int_0^xe^{u(y)}dy$. For $x\le X$ we have $\sqrt{x-y}\le\sqrt X$, so
$$u(x)\ge\frac{E(x)}{a},\qquad a=\sqrt{\pi X}.$$

Since $E'=e^u$, it follows that $E'\ge e^{E/a}$. Multiply by $e^{-E/a}$ and integrate from $0$, where $E=0$:
$$a\left(1-e^{-E(x)/a}\right)\ge x.$$

The left side is below $a$. At $x=X$ this requires $X<\sqrt{\pi X}$, or $X<\pi$. No finite solution can therefore reach $x=\pi$.

By the continuation theorem for Volterra equations with an integrable kernel and a smooth nonlinearity, the solution can be extended as long as it stays bounded. It must therefore become unbounded at some $x^*\le\pi$, and the runaway time is $t^*=x^*t_0$.

## Step 3: find the exponent

**Predict:** premise 3 makes $\Delta T$ the logarithm of the flux. Which exponent $p$ lets the heat integral also grow as a logarithm?

Premises 3 and 4 give
$$\Delta T=T_s\ln\frac{q}{A_0I}=pT_s\ln\frac{t^*}{\tau}+O(1).\tag{A}$$

Now write the heat integral in terms of $\sigma=t^*-t'$, the time remaining at the earlier moment $t'$. Because $t-t'=\sigma-\tau$,
$$\Delta T=\frac1{b\sqrt\pi}\int_\tau^{t^*}\frac{q}{\sqrt{\sigma-\tau}}\,d\sigma,\tag{B}$$
where $q$ is evaluated at remaining time $\sigma$.

**Try $p<1/2$.** The product $q\sigma^p$ is continuous before runaway and has a finite limit there, so $q\le M\sigma^{-p}$ for some constant $M$. Since $\sigma\ge\sigma-\tau$, we also have $\sigma^{-p}\le(\sigma-\tau)^{-p}$. The integral in (B) is then at most
$$M\int_0^{t^*}w^{-p-1/2}\,dw=\frac{M\,(t^*)^{1/2-p}}{1/2-p}.$$
This is a finite bound, whereas (A) diverges. The case is excluded.

**Try $p>1/2$.** Close enough to runaway, $q\ge\frac K2\sigma^{-p}$. Keep the part of (B) with $\tau<\sigma<2\tau$, where $\sigma^{-p}\ge(2\tau)^{-p}$:
$$\int_\tau^{2\tau}\frac{q}{\sqrt{\sigma-\tau}}\,d\sigma\ \ge\ \frac K2(2\tau)^{-p}\,2\sqrt\tau=2^{-p}K\,\tau^{1/2-p}.$$
This grows as a negative power of $\tau$, faster than the logarithm in (A). The case is excluded too.

What remains is
$$p=\frac12.$$

## Step 4: find the amplitude

**Predict:** will $K$ depend on the laser intensity?

First evaluate (B)'s integral for the pure form $q=K/\sqrt\sigma$. Substituting $\sigma=\tau\cosh^2\varphi$ gives
$$J(\tau)=\int_\tau^{t^*}\frac{d\sigma}{\sqrt\sigma\sqrt{\sigma-\tau}}=2\,\operatorname{arcosh}\sqrt{\frac{t^*}{\tau}}.$$

For large $y$, $\operatorname{arcosh}y=\ln(2y)+o(1)$, so
$$J(\tau)=\ln\frac{4t^*}{\tau}+o(1).$$

The true flux equals $K/\sqrt\sigma$ only in the limit. To control the difference, choose any $\varepsilon>0$ and then a fixed $\sigma_0$ such that $|q\sqrt\sigma-K|<\varepsilon$ for $\sigma<\sigma_0$.

- The part $\sigma<\sigma_0$ introduces an error of at most $\varepsilon J(\tau)$.
- The part $\sigma>\sigma_0$ stays bounded as $\tau\to0$, both for the true flux and for the pure form.

Divide by $\ln(t^*/\tau)$ and let $\tau\to0$. The bounded part vanishes, and $\varepsilon$ was arbitrary. Therefore
$$\lim_{\tau\to0}\frac{\Delta T}{\ln(t^*/\tau)}=\frac{K}{b\sqrt\pi}.$$

Equation (A) with $p=1/2$ gives the same limit as $T_s/2$. Equating the two,
$$K=\frac{\sqrt\pi}{2}\,bT_s.$$

The flux near runaway is thus
$$\boxed{q(t)\sim\frac{\sqrt\pi}{2}\,\frac{bT_s}{\sqrt{t^*-t}}\qquad(t\to t^*)}$$

Neither $A_0$ nor $I$ appears in the amplitude. At equal remaining time, two films with the same $bT_s$ approach the same flux, whatever their initial absorption and laser intensity. This is the universality of the approach.

## Step 5: recover the temperature

**Predict:** if the remaining time falls by a factor of four, by how much does $\Delta T$ rise?

Insert the flux into $\Delta T=T_s\ln[q/(A_0I)]$:
$$\boxed{\Delta T(t)=\frac{T_s}{2}\ln\frac{\pi t_0}{4(t^*-t)}+o(1)}$$

The growing part is $(T_s/2)\ln[1/(t^*-t)]$, with time measured in any fixed unit. The intensity enters the additive constant through $t_0$. Between remaining times $\tau_1$ and $\tau_2$, the leading rise is
$$\Delta T_2-\Delta T_1=\frac{T_s}{2}\ln\frac{\tau_1}{\tau_2}.$$
A factor of four therefore adds $T_s\ln2$.

## Step 6: estimate when runaway comes

The local analysis fixes the shape of the divergence but not $x^*$. For that we need the solution from the start.

**Predict:** the first response to a constant flux is proportional to $\sqrt x$. In which variable should we expand?

Put $r=\sqrt x$ and write
$$u=\sum_{n\ge1}a_nr^n,\qquad e^u=\sum_{n\ge0}f_nr^n,\qquad f_0=1.$$

The beta integral
$$\frac1{\sqrt\pi}\int_0^x\frac{y^{n/2}}{\sqrt{x-y}}\,dy=\frac{\Gamma(n/2+1)}{\Gamma(n/2+3/2)}\,x^{(n+1)/2}$$
turns the scaled equation into
$$a_{n+1}=\frac{\Gamma(n/2+1)}{\Gamma(n/2+3/2)}\,f_n.$$

Differentiating $e^u$ with respect to $r$ supplies the other half of the recursion:
$$n f_n=\sum_{m=1}^{n}m\,a_m f_{n-m}.$$

The gamma ratio is largest at $n=0$, where it equals $g=2/\sqrt\pi$. The coefficients are therefore bounded by those of the function $U=g\,r\,e^U$, which is analytic near $r=0$, so the series has a positive radius of convergence.

Now connect the coefficients to the runaway. In scaled form, the boxed flux law reads
$$e^u\sim\frac{\sqrt\pi}{2\sqrt{x^*-x}}.$$
With $r^*=\sqrt{x^*}$, we have $x^*-x=(r^*-r)(r^*+r)\sim2r^*(r^*-r)$, hence
$$e^u\sim\frac{\sqrt\pi}{2\sqrt2\,r^*}\left(1-\frac r{r^*}\right)^{-1/2}.$$

For this estimate we add a premise: the large-$n$ coefficients are governed by this singularity. The binomial series then gives
$$f_n\sim\frac{\sqrt\pi}{2\sqrt2\,r^*}\,\frac{1}{4^n}\binom{2n}{n}\,(r^*)^{-n}.$$

The ratio of neighbouring coefficients on the right is $(1-\frac1{2n})/r^*$. Matching it to the recursion gives the estimate
$$r^*\approx\left(1-\frac1{2n}\right)\frac{f_{n-1}}{f_n}.$$

At $n=7$ and $n=8$ this yields 0.5268 and 0.5267. Taking the latter, $x^*\approx$ 0.277, which respects the bound $x^*\le\pi$.

The size of $f_8$ now tests the amplitude, because the recursion never used the value of $K$. Dividing $f_8$ by the right side of its asymptotic formula gives 1.02, against a predicted limit of 1.

Since $t^*=x^*t_0$, the intensity that puts runaway at a chosen $t^*$ is
$$I=\frac{bT_s\,r^*}{A_0\sqrt{t^*}}.$$

## Numerical illustration: a 10 ms dwell

Consider a model glass half-space under a heat-darkening film. The following parameters are assumed:

| Quantity | Assumed value |
|---|---|
| Conductivity $k$ | 1.4 W/(m K) |
| Volumetric heat capacity $\rho c$ | 1.6 × 10⁶ J/(m³ K) |
| Darkening scale $T_s$ | 200 K |
| Initial absorbed fraction $A_0$ | 0.02 |

Let runaway coincide with the end of the dwell, $t^*=$ 10 ms. The series estimate of $r^*$ gives an incident intensity of
$$I=\frac{\sqrt{k\rho c}\,T_s\,r^*}{A_0\sqrt{t^*}},$$
or 78.8 W/mm². The initial absorbed flux $A_0I$ is 1.58 W/mm².

**Predict:** when the remaining time falls from 0.1 ms to 0.02 ms, by what factor does the flux grow?

The inverse square root gives a factor $\sqrt{\tau_1/\tau_2}=$ 2.24. The boxed laws, used at leading order, give:

| Remaining time | Absorbed flux | Absorbed fraction $q/I$ | Surface rise $\Delta T$ |
|---|---|---|---|
| 0.1 ms | 26.5 W/mm² | 0.337 | 565 K |
| 0.02 ms | 59.3 W/mm² | 0.752 | 726 K |

Both absorbed fractions are below one, as the premises require. The leading law reaches $A=1$ at a remaining time
$$\tau_c=\left(\frac{\sqrt\pi\,bT_s}{2I}\right)^2,$$
which is 0.0113 ms. The exponential absorption law must end there.

Between the two rows the surface warms by $(T_s/2)\ln(\tau_1/\tau_2)=$ 161 K in 0.0800 ms.